# Finding [110] on a silicon wafer from a fan of etched slots: test program

```python
"""
Result under test: the openings W of long slots etched in (001) silicon follow
    W = w + 2 t (r0 cos d + v |sin d|),   d = phi - phi0,
which for small d is the cusp W = A + B |phi - phi0|.  A finite set of linear
solves gives its global least-squares fit, and
    sd(phi0) = sigma / (B sqrt(N_eff)).
Symbols: phi slot angle to the wafer flat (deg), phi0 angle of true [110] (deg),
w mask opening (um), t etch time (min), r0 in-plane {111} recession (um/min),
v jog speed along [110] (um/min), sigma width noise (um), N_eff squared length
of the sign vector after removal of its parts along 1 and |phi - phi0|.
[110] stands for either in-plane <110> direction; the crystal vectors below
take the slots along [1,-1,0] and the surface normal as [001].
"""
import numpy as np
from scipy import constants, stats

rng = np.random.default_rng(110)

# Rough KOH-like parameters and the design of the fan
mask_width = 20.0
slot_length = 3000.0
slot_pitch_mm = 1.0
etch_time = 120.0
rate_111 = 0.010
jog_speed = 1.5
noise = 0.20
true_offset = 0.37
half_span = 2.0
fan = np.linspace(-half_span, half_span, 41)
n_slots = len(fan)
spacing = fan[1] - fan[0]

theta = np.arccos(1 / np.sqrt(3))
facet_rate = rate_111 / np.sin(theta)
base_undercut = 2 * facet_rate * etch_time
slope = 2 * jog_speed * etch_time * np.pi / 180


def edge_undercut(delta_deg, slowing=0.0):
    """Undercut of one edge; slowing is the fractional jog slowdown per degree."""
    d = np.radians(np.abs(delta_deg))
    speed = jog_speed * (1 - slowing * np.abs(delta_deg))
    return etch_time * (facet_rate * np.cos(d) + speed * np.sin(d))


def slot_width(phi, centre, slowing=0.0):
    return mask_width + 2 * edge_undercut(phi - centre, slowing)


def fit_cusp(phi, widths):
    """Global cusp fit for each column of widths: A, B, phi0, SSR."""
    data = np.asarray(widths, float).reshape(len(phi), -1)
    best = np.full((4, data.shape[1]), np.inf)

    def offer(a, b, c, ssr, allowed):
        better = allowed & (ssr < best[3])
        best[:, better] = np.array([a, b, c, ssr])[:, better]

    ones = np.ones(len(phi))
    for k in range(len(phi) - 1):
        s = np.where(np.arange(len(phi)) <= k, -1.0, 1.0)
        design = np.column_stack([ones, s * phi, -s])
        a, b, bc = p = np.linalg.pinv(design) @ data
        ssr = np.sum((data - design @ p) ** 2, axis=0)
        inside = (b > 0) & (bc >= b * phi[k]) & (bc <= b * phi[k + 1])
        c = bc / np.where(b > 0, b, 1.0)
        offer(a, b, c, ssr, inside)
    for node in phi:
        design = np.column_stack([ones, np.abs(phi - node)])
        a, b = p = np.linalg.pinv(design) @ data
        ssr = np.sum((data - design @ p) ** 2, axis=0)
        offer(a, b, np.full_like(a, node), ssr, b > 0)
    assert np.all(np.isfinite(best)), "no upward cusp found"
    return best


def sign_residual(phi, centre):
    s = np.where(phi >= centre, 1.0, -1.0)
    design = np.column_stack([np.ones(len(phi)), np.abs(phi - centre)])
    return s - design @ np.linalg.lstsq(design, s, rcond=None)[0]


def effective_number(phi, centre):
    return np.sum(sign_residual(phi, centre) ** 2)


# --- Facet recession from crystal vectors
normal_111 = np.array([1, 1, 1]) / np.sqrt(3)
across = np.array([1, 1, 0]) / np.sqrt(2)
assert np.isclose(rate_111 / (normal_111 @ across), facet_rate)

# --- Width law against a staircase whose jogs hop at random
def hopping_undercut(angle_deg, time):
    ang = np.radians(angle_deg)
    height, hop = 0.001, 0.05
    start = np.arange(0.5 * height / np.tan(ang),
                      0.5 * slot_length * np.cos(ang), height / np.tan(ang))
    moved = hop * rng.poisson(jog_speed * time / hop, len(start))
    rise = height * np.count_nonzero(moved >= start) + facet_rate * time
    return rise * np.cos(ang)


for angle in (0.3, 1.0, 2.0):
    assert abs(hopping_undercut(angle, etch_time) - edge_undercut(angle)) < 0.05
jog_one_degree = hopping_undercut(1.0, etch_time)
late = 2000.0
late_law = late * (facet_rate * np.cos(np.radians(1))
                   + jog_speed * np.sin(np.radians(1)))
late_hopping = hopping_undercut(1.0, late)
assert late_hopping < 0.8 * late_law      # the law fails once jogs run out
assert jog_speed * etch_time < slot_length / 2

# --- Exact recovery, then global minimum against a brute-force scan
clean = 22.0 + 6.0 * np.abs(fan - 0.123)
assert np.allclose(fit_cusp(fan, clean)[:3, 0], [22.0, 6.0, 0.123], atol=1e-9)
scan = np.linspace(-half_span, half_span, 8001)
regressor = np.abs(fan[None, :] - scan[:, None])
regressor -= regressor.mean(axis=1, keepdims=True)
sxx = np.sum(regressor ** 2, axis=1)
for scatter in (noise, 5.0):
    for _ in range(15):
        trial = slot_width(fan, true_offset) + rng.normal(0, scatter, n_slots)
        y = trial - trial.mean()
        sxy = regressor @ y
        scan_ssr = np.where(sxy > 0, y @ y - sxy ** 2 / sxx, np.inf).min()
        gap = scan_ssr - fit_cusp(fan, trial)[3, 0]
        assert -1e-8 < gap < 5e-3         # upper limit set by the scan step

# --- The worked data set
measured = slot_width(fan, true_offset) + rng.normal(0, noise, n_slots)
fit_a, fit_b, fit_c, fit_ssr = fit_cusp(fan, measured)[:, 0]
fit_noise = np.sqrt(fit_ssr / (n_slots - 3))
fit_neff = effective_number(fan, fit_c)
fit_error = fit_noise / (fit_b * np.sqrt(fit_neff))
t_factor = stats.t.ppf(0.975, n_slots - 3)
assert abs(fit_c - true_offset) < 4.5 * fit_error

# --- Error formula and interval coverage from repeated experiments
repeats = 4000
ensemble = (slot_width(fan, true_offset)[:, None]
            + rng.normal(0, noise, (n_slots, repeats)))
_, b_all, c_all, ssr_all = fit_cusp(fan, ensemble)
predicted_sd = noise / (slope * np.sqrt(effective_number(fan, true_offset)))
observed_sd = c_all.std(ddof=1)
assert abs(observed_sd / predicted_sd - 1) < 0.05
neff_all = np.array([effective_number(fan, c) for c in c_all])
errors_all = np.sqrt(ssr_all / (n_slots - 3) / neff_all) / b_all
coverage = np.mean(np.abs(c_all - true_offset) < t_factor * errors_all)
assert 0.935 < coverage < 0.965
narrowest = fan[np.argmin(ensemble, axis=0)]
narrowest_rms = np.sqrt(np.mean((narrowest - true_offset) ** 2))
assert narrowest_rms > 3 * observed_sd

# Noise large enough for the fitted cusp to cross slot angles
rough_noise = 2.0
rough = (slot_width(fan, true_offset)[:, None]
         + rng.normal(0, rough_noise, (n_slots, repeats)))
rough_ratio = (fit_cusp(fan, rough)[2].std(ddof=1)
               / (predicted_sd * rough_noise / noise))
assert abs(rough_ratio - 1) < 0.10

# Centred fans of two spans: same error, sigma / (B sqrt(N))
centred = (np.arange(40) - 19.5) * 0.1
centred_law = noise / (slope * np.sqrt(40))
centred_sd = []
for scale in (1.0, 0.5):
    phi = centred * scale
    sample = slot_width(phi, 0.0)[:, None] + rng.normal(0, noise, (40, repeats))
    centred_sd.append(fit_cusp(phi, sample)[2].std(ddof=1))
    assert abs(centred_sd[-1] / centred_law - 1) < 0.05

# --- Neglected effects, each from a noise-free refit
small_angle_bias = fit_cusp(fan, slot_width(fan, true_offset))[2, 0] - true_offset
assert abs(small_angle_bias) < 0.1 * predicted_sd

# Temperature drift along the row
activation, temperature, end_shift = 0.6, 353.15, 0.1
k_ev = constants.k / constants.e
drift = activation / (k_ev * temperature ** 2) * end_shift


def drifted(phi, centre, eta):
    under = slot_width(phi, centre) - mask_width
    return mask_width + under * (1 + eta * phi / half_span)


drift_fit = fit_cusp(fan, drifted(fan, true_offset, drift))[:, 0]
drift_bias = drift_fit[2] - true_offset
drift_residual = np.sqrt(drift_fit[3] / n_slots)
disturbance = drifted(fan, true_offset, drift) - slot_width(fan, true_offset)
s_perp = sign_residual(fan, true_offset)
drift_formula = -(s_perp @ disturbance) / (slope * (s_perp @ s_perp))
assert abs(drift_bias / drift_formula - 1) < 0.03
centred_bias = fit_cusp(centred, drifted(centred, 0.0, drift))[2, 0]
centred_formula = -drift * (base_undercut / (2 * slope) + half_span / 3)
assert abs(centred_bias / centred_formula - 1) < 0.03
reverse_bias = fit_cusp(fan, drifted(fan, true_offset, -drift))[2, 0] - true_offset
paired_bias = 0.5 * (drift_bias + reverse_bias)
assert abs(paired_bias) < 0.05 * abs(drift_bias)

# Jog speed falling with angle; a window centred on the cusp reduces the bias
slowing = 0.05 / half_span
slowed = slot_width(fan, true_offset, slowing)
slow_centre = fit_cusp(fan, slowed)[2, 0]
slow_bias = slow_centre - true_offset
window = np.abs(fan - slow_centre) <= half_span - abs(slow_centre) + 1e-9
window_bias = fit_cusp(fan[window], slowed[window])[2, 0] - true_offset
window_sd = noise / (slope * np.sqrt(effective_number(fan[window], true_offset)))
assert abs(window_bias) < 0.5 * abs(slow_bias)

# Wafer miscut along [110]: directions of the two {111} traces
miscut = 0.3
eps = np.radians(miscut)
along, up = np.array([1, -1, 0]) / np.sqrt(2), np.array([0, 0, 1.0])
surface = np.cos(eps) * up + np.sin(eps) * along
x_axis = np.cos(eps) * along - np.sin(eps) * up
y_axis = np.cross(surface, x_axis)
traces = []
for wall in ([1, 1, 1], [-1, -1, 1]):
    line = np.cross(surface, wall)
    traces.append(np.degrees(np.arctan((line @ y_axis) / (line @ x_axis))))
trace_turn = np.degrees(np.arctan(np.sin(eps) / np.tan(theta)))
assert np.allclose(sorted(traces), [-trace_turn, trace_turn])
edges = [edge_undercut(fan - true_offset - turn) for turn in traces]
both_fit = fit_cusp(fan, mask_width + edges[0] + edges[1])[:, 0]
both_bias = both_fit[2] - true_offset
one_bias = fit_cusp(fan, edges[0])[2, 0] - true_offset
flat_excess = (edge_undercut(traces[0]) + edge_undercut(traces[1])
               - 2 * edge_undercut(0.0))
both_residual = np.sqrt(both_fit[3] / n_slots)
assert abs(both_bias) < 0.05 * trace_turn
assert abs(abs(one_bias) - trace_turn) < 0.02 * trace_turn

mask_grid = 0.05
grid_angle = np.degrees(mask_grid / slot_length)
total_error = np.sqrt(fit_error ** 2 + drift_bias ** 2 + slow_bias ** 2
                      + both_bias ** 2 + grid_angle ** 2)

print(f"Slots {n_slots}, spacing {spacing:.2f} deg, half-span {half_span:.1f} deg")
print(f"Slot length {slot_length:.0f} um, mask opening {mask_width:.0f} um")
print(f"Slot pitch {slot_pitch_mm:.1f} mm, row {slot_pitch_mm*(n_slots-1):.0f} mm")
print(f"Etch time {etch_time:.0f} min, {{111}} rate {rate_111:.3f} um/min")
print(f"Jog speed {jog_speed:.2f} um/min, width noise {noise:.2f} um")
print(f"Wall angle {np.degrees(theta):.2f} deg, r0 {facet_rate:.5f} um/min")
print(f"Jog travel {jog_speed*etch_time:.0f} um, half slot {slot_length/2:.0f} um")
print(f"Time at which jogs run out {slot_length/2/jog_speed:.0f} min")
print(f"Base undercut, both edges {base_undercut:.3f} um")
print(f"True A {mask_width+base_undercut:.3f} um, true B {slope:.4f} um/deg")
print(f"One-edge undercut at 1 deg: law {edge_undercut(1.0):.3f} um")
print(f"  same from hopping jogs {jog_one_degree:.3f} um")
print(f"At {late:.0f} min, 1 deg: law {late_law:.2f}, jogs {late_hopping:.2f} um")
for i in range(21, 27):
    print(f"Measured width at {fan[i]:.1f} deg: {measured[i]:.3f} um")
print(f"Fitted A {fit_a:.3f} um, fitted B {fit_b:.4f} um/deg")
print(f"Fitted [110] angle {fit_c:.4f} deg, true {true_offset:.4f} deg")
print(f"SSR {fit_ssr:.4f} um^2, estimated noise {fit_noise:.4f} um")
print(f"N_eff {fit_neff:.2f}, standard error {fit_error:.4f} deg")
print(f"Student factor {t_factor:.3f} (95%, {n_slots-3} degrees of freedom)")
print(f"95% interval {fit_c-t_factor*fit_error:.4f} to "
      f"{fit_c+t_factor*fit_error:.4f} deg")
print(f"Repeated experiments {repeats}, interval coverage {coverage:.4f}")
print(f"sd of angle: formula {predicted_sd:.5f}, observed {observed_sd:.5f} deg")
print(f"Narrowest-slot rms error {narrowest_rms:.4f} deg")
print(f"Noise {rough_noise:.1f} um: observed/formula sd {rough_ratio:.3f}")
print(f"Centred 40-slot fan: formula sd {centred_law:.5f} deg")
print(f"  observed, full span {centred_sd[0]:.5f}, half {centred_sd[1]:.5f} deg")
print(f"Small-angle bias {small_angle_bias:.6f} deg")
print(f"Activation energy {activation:.1f} eV, bath {temperature:.2f} K")
print(f"End shift +/-{end_shift:.1f} K, rate change +/-{100*drift:.3f} %")
print(f"Drift bias: refit {drift_bias:.5f}, formula {drift_formula:.5f} deg")
print(f"  rms residual it leaves {drift_residual:.4f} um")
print(f"  centred fan: refit {centred_bias:.5f}, formula {centred_formula:.5f} deg")
print(f"  mean of fan and reversed fan {paired_bias:.6f} deg")
print(f"Jog slowdown at {half_span:.0f} deg {100*slowing*half_span:.1f} %, "
      f"bias {slow_bias:.5f} deg")
print(f"  centred window: {window.sum()} slots, bias {window_bias:.5f} deg")
print(f"  centred window: statistical sd {window_sd:.5f} deg")
print(f"Miscut {miscut:.1f} deg, trace rotation +/-{trace_turn:.4f} deg")
print(f"  bias: one edge {one_bias:.4f}, total width {both_bias:.5f} deg")
print(f"  extra width at cusp {flat_excess:.3f} um, rms residual "
      f"{both_residual:.3f} um")
print(f"Mask grid {mask_grid:.2f} um, angle rounding {grid_angle:.5f} deg")
print(f"Root-sum-square error, single fan {total_error:.4f} deg")
print("success")
```

Running it gives:

```
Slots 41, spacing 0.10 deg, half-span 2.0 deg
Slot length 3000 um, mask opening 20 um
Slot pitch 1.0 mm, row 40 mm
Etch time 120 min, {111} rate 0.010 um/min
Jog speed 1.50 um/min, width noise 0.20 um
Wall angle 54.74 deg, r0 0.01225 um/min
Jog travel 180 um, half slot 1500 um
Time at which jogs run out 1000 min
Base undercut, both edges 2.939 um
True A 22.939 um, true B 6.2832 um/deg
One-edge undercut at 1 deg: law 4.611 um
  same from hopping jogs 4.609 um
At 2000 min, 1 deg: law 76.85, jogs 50.67 um
Measured width at 0.1 deg: 24.630 um
Measured width at 0.2 deg: 23.696 um
Measured width at 0.3 deg: 23.691 um
Measured width at 0.4 deg: 23.183 um
Measured width at 0.5 deg: 23.792 um
Measured width at 0.6 deg: 24.515 um
Fitted A 23.000 um, fitted B 6.2233 um/deg
Fitted [110] angle 0.3767 deg, true 0.3700 deg
SSR 1.3827 um^2, estimated noise 0.1908 um
N_eff 36.06, standard error 0.0051 deg
Student factor 2.024 (95%, 38 degrees of freedom)
95% interval 0.3663 to 0.3870 deg
Repeated experiments 4000, interval coverage 0.9467
sd of angle: formula 0.00528, observed 0.00533 deg
Narrowest-slot rms error 0.0421 deg
Noise 2.0 um: observed/formula sd 1.019
Centred 40-slot fan: formula sd 0.00503 deg
  observed, full span 0.00496, half 0.00501 deg
Small-angle bias -0.000021 deg
Activation energy 0.6 eV, bath 353.15 K
End shift +/-0.1 K, rate change +/-0.558 %
Drift bias: refit -0.00455, formula -0.00452 deg
  rms residual it leaves 0.0252 um
  centred fan: refit -0.00503, formula -0.00503 deg
  mean of fan and reversed fan -0.000037 deg
Jog slowdown at 2 deg 5.0 %, bias -0.00223 deg
  centred window: 33 slots, bias 0.00036 deg
  centred window: statistical sd 0.00554 deg
Miscut 0.3 deg, trace rotation +/-0.2121 deg
  bias: one edge 0.2121, total width 0.00122 deg
  extra width at cusp 1.333 um, rms residual 0.209 um
Mask grid 0.05 um, angle rounding 0.00095 deg
Root-sum-square error, single fan 0.0074 deg
success
```
